# Two Valley Thresholds from Regularised Second Derivatives of Ballistic-Emission Spectra: verification in Python

```python
"""
Result under test: a ballistic-emission spectrum with two thermally broadened
quadratic onsets has a second derivative made of two Fermi steps. A smoother
with a third-difference penalty recovers the steps from noisy data, and the
smallest separable valley distance follows from temperature, noise and smoothing.

Symbols: V bias (V), I collector current (pA), a onset coefficient (pA/V^2),
kT thermal energy (eV), sigma noise per point (pA), h bias spacing (V),
ell smoothing length (V), u second derivative, g third derivative of I.
The spectra are synthetic; GaAs parameters are rough typical values.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq, least_squares
from scipy.signal import find_peaks
from scipy.special import spence

rng = np.random.default_rng(2718)
k_ev = sc.k / sc.e
temperature = 300.0
kT = k_ev * temperature
h = 0.005
V = 0.55 + h * np.arange(161)
n = len(V)
sigma = 0.01
gamma_v, split = 0.90, 0.29
l_v = gamma_v + split
a_gamma, a_l = 20.0, 30.0
target_z, min_z, min_prominence = 8.0, 4.0, 3.0


def onset(bias, threshold, a, kt=kT):
    return -2 * a * kt**2 * spence(1 + np.exp((bias - threshold) / kt))


def spectrum(delta, kt=kT):
    return (onset(V, gamma_v, a_gamma, kt)
            + onset(V, gamma_v + delta, a_l, kt))


# Average over a logistic-derivative distribution, used for thermal smearing.
t_grid = np.linspace(-35, 35, 3501)
t_weight = 0.25 / np.cosh(t_grid / 2)**2 * (t_grid[1] - t_grid[0])


def smeared(function, width):
    return function(V[:, None] + width * t_grid[None, :]) @ t_weight


def power_onset(threshold, a, power):
    return smeared(lambda e: a * np.maximum(e - threshold, 0)**power, kT)


def profile(x, ell, kt, derivative=0):
    """Smoothed thermal peak P(x), or its second derivative, by Fourier sum."""
    dk = 20 / ell / 8000
    k = (np.arange(8000) + 0.5) * dk
    y = np.pi * kt * k
    weight = y / np.sinh(y) / (1 + (k * ell)**6)
    if derivative == 2:
        weight = -weight * k**2
    return np.sum(weight * np.cos(k * x)) * dk / np.pi


def choose_length(noise, kt):
    def excess(ell):
        sd = noise * np.sqrt(h / (18 * ell**7))
        return 2 * a_gamma * profile(0, ell, kt) / sd - target_z
    return brentq(excess, 0.008, 0.09)


class Smoother:
    def __init__(self, ell, noise):
        self.ell = ell
        d3 = np.diff(np.eye(n), 3, axis=0)
        self.S = np.linalg.inv(np.eye(n) + (ell / h)**6 * d3.T @ d3)
        self.R2 = np.diff(self.S, 2, axis=0) / h**2
        self.R3 = d3 @ self.S / h**3
        self.V2 = V[1:-1]
        self.V3 = V[:-3] + 1.5 * h
        self.sd2 = noise * np.linalg.norm(self.R2, axis=1)
        self.sd3 = noise * np.linalg.norm(self.R3, axis=1)
        self.inside = ((self.V3 > V[0] + 2 * ell)
                       & (self.V3 < V[-1] - 2 * ell))

    def peaks(self, g):
        z = (g / self.sd3)[self.inside]
        index = find_peaks(z, height=min_z, prominence=min_prominence)[0]
        return self.V3[self.inside][index]

    def read_steps(self, u, p1, p2):
        x = self.V2
        third = (p2 - p1) / 3
        low = u[x < p1 - 4 * self.ell].mean()
        mid = u[(x >= p1 + third) & (x <= p2 - third)].mean()
        top = u[x > x[-1] - 3 * self.ell].mean()
        result = []
        for level, peak in (((low + mid) / 2, p1), ((mid + top) / 2, p2)):
            s = u - level
            j = np.flatnonzero((s[:-1] < 0) & (s[1:] >= 0))
            if len(j) == 0:
                result.append(peak)
                continue
            cross = x[j] - s[j] * h / (s[j + 1] - s[j])
            result.append(cross[np.argmin(abs(cross - peak))])
        return np.array(result)


def direct_fit(data, guess):
    def residual(p):
        basis = np.column_stack([onset(V, p[0], 1), onset(V, p[1], 1),
                                 np.ones(n)])
        c = np.linalg.lstsq(basis, data, rcond=None)[0]
        return (basis @ c - data) / sigma
    start = np.clip(guess, 0.61, 1.33)
    return least_squares(residual, start, bounds=(0.60, 1.34),
                         x_scale=0.01).x


# Valley acceptance: count flux-weighted directions that can enter the valley.
mass_ratio, metal_energy, excess_energy = 0.067, 6.5, 0.2
theta = (np.arange(200000) + 0.5) * (np.pi / 2) / 200000
flux = np.sin(theta) * np.cos(theta)
parallel_energy = metal_energy * np.sin(theta)**2
enters = mass_ratio * excess_energy - parallel_energy > 0
accepted = flux[enters].sum() / flux.sum()
assert abs(accepted / (mass_ratio * excess_energy / metal_energy) - 1) < 2e-3

# Onset formula against direct integration over the tip Fermi distribution.


def current_by_integral(bias):
    def f(e):
        return (2 * a_gamma * (e - gamma_v)
                / (1 + np.exp((e - bias) / kT)))
    edge = max(bias, gamma_v)
    first = quad(f, gamma_v, edge, epsabs=1e-12, epsrel=1e-11)[0]
    return first + quad(f, edge, edge + 35 * kT,
                        epsabs=1e-12, epsrel=1e-11)[0]


for bias in (0.84, 0.90, 0.97, 1.15):
    centre = current_by_integral(bias)
    assert abs(centre - onset(bias, gamma_v, a_gamma)) < 1e-8
    d = 0.002
    curvature = (current_by_integral(bias + d) - 2 * centre
                 + current_by_integral(bias - d)) / d**2
    fermi_step = 2 * a_gamma / (1 + np.exp(-(bias - gamma_v) / kT))
    assert abs(curvature - fermi_step) < 0.03
assert np.max(abs(power_onset(gamma_v, a_gamma, 2)
                  - onset(V, gamma_v, a_gamma))) < 1e-4

# Smoother: kernel, noise laws, background immunity and peak shape.
ell = choose_length(sigma, kT)
sm = Smoother(ell, sigma)
middle = n // 2
r = abs(V - V[middle]) / ell
kernel = (np.exp(-r) + 2 * np.exp(-r / 2)
          * np.sin(np.sqrt(3) * r / 2 + np.pi / 6)) / (6 * ell)
assert np.max(abs(sm.S[:, middle] / h - kernel)) < 0.015 * kernel.max()
sd_u = sigma * np.sqrt(h / (18 * ell**5))
sd_g = sigma * np.sqrt(h / (18 * ell**7))
assert abs(sm.sd2[middle] / sd_u - 1) < 0.03
assert abs(sm.sd3[middle] / sd_g - 1) < 0.03
background = 0.3 - 0.7 * V + 2 * V**2
assert np.max(abs(sm.R3 @ background)) < 1e-3 * sd_g
single_g = sm.R3 @ onset(V, gamma_v, a_gamma)
predicted_g = np.array([2 * a_gamma * profile(x - gamma_v, ell, kT)
                        for x in sm.V3])
assert (np.max(abs(single_g - predicted_g)[sm.inside])
        < 0.03 * predicted_g.max())
raw_sd = sigma * np.sqrt(6) / h**2
raw_sample = np.diff(rng.normal(0, sigma, (400, n)), 2, axis=1) / h**2
assert abs(raw_sample.std() / raw_sd - 1) < 0.03

# Noise-free separation at which two equal steps first give two maxima.
equal_limit = 2 * brentq(lambda x: profile(x, ell, kT, 2), 0.01, 0.10)
for factor, expected in ((0.9, 1), (1.1, 2)):
    half = factor * equal_limit / 2
    g = sm.R3 @ (onset(V, 0.95 - half, 25) + onset(V, 0.95 + half, 25))
    assert len(find_peaks(g, height=0.5 * g.max())[0]) == expected

# One complete recovery.
clean = spectrum(split)
ideal_steps = sm.read_steps(sm.R2 @ clean, gamma_v, l_v)
truth = np.array([gamma_v, l_v])
assert np.max(abs(ideal_steps - truth)) < 0.008
data = clean + rng.normal(0, sigma, n)
found = sm.peaks(sm.R3 @ data)
assert len(found) == 2
steps = sm.read_steps(sm.R2 @ data, *found)
fit = direct_fit(data, steps)
assert np.max(abs(steps - truth)) < 0.025


def crb(delta):
    thresholds = (gamma_v, gamma_v + delta)
    columns = [-2 * a * kT * np.log1p(np.exp((V - v) / kT))
               for v, a in zip(thresholds, (a_gamma, a_l))]
    columns += [onset(V, v, 1) for v in thresholds] + [np.ones(n)]
    J = np.column_stack(columns)
    return sigma**2 * np.linalg.inv(J.T @ J)


def trial_errors(delta, trials):
    true = np.array([gamma_v, gamma_v + delta])
    step_error, fit_error = [], []
    for _ in range(trials):
        sample = spectrum(delta) + rng.normal(0, sigma, n)
        p = sm.peaks(sm.R3 @ sample)
        if len(p) == 2:
            s = sm.read_steps(sm.R2 @ sample, *p)
            step_error.append(s - true)
            fit_error.append(direct_fit(sample, s) - true)
    return np.array(step_error), np.array(fit_error)


def rms(x):
    return np.sqrt(np.mean(np.asarray(x)**2, axis=0))


step_error, fit_error = trial_errors(split, 200)
bound = np.sqrt(np.diag(crb(split))[:2])
assert len(step_error) >= 194
assert np.all(rms(step_error) < 0.015)
assert np.all(abs(rms(fit_error) / bound - 1) < 0.25)
assert np.all(abs(fit - truth) < 5 * bound)

# Success rate against valley separation.
deltas = np.arange(0, 301, 10) / 1000
rates = []
for delta in deltas:
    samples = spectrum(delta) + rng.normal(0, sigma, (400, n))
    third_derivatives = samples @ sm.R3.T
    rates.append(np.mean([len(sm.peaks(g)) == 2
                          for g in third_derivatives]))
rates = np.array(rates)
assert rates[0] < 0.05 and rates[29] > 0.97 and rates[-1] > 0.97
resolved = deltas[np.flatnonzero(rates < 0.9)[-1] + 1]


def noise_free_limit(noise, kt):
    length = choose_length(noise, kt)
    smoother = Smoother(length, noise)
    for delta in np.arange(20, 301, 2) / 1000:
        if len(smoother.peaks(smoother.R3 @ spectrum(delta, kt))) == 2:
            return length, delta
    raise AssertionError("no resolvable separation in the scanned range")


limit = noise_free_limit(sigma, kT)[1]
assert np.interp(0.6 * limit, deltas, rates) < 0.3
assert np.interp(1.4 * limit, deltas, rates) > 0.85
quiet = noise_free_limit(sigma / 4, kT)
cold = noise_free_limit(sigma, k_ev * 77)
near_step, near_fit = trial_errors(resolved, 150)

# Barrier field, image lowering and tunnelling width of an inverted parabola
# with the curvature of the barrier top. The parabola gives a symmetric
# broadening only. The real image-force barrier transmits asymmetrically and
# saturates slowly, which shifts the step readings by about +18 and +7 mV.
doping, bending, eps_r = 1e16, 0.8, 12.9
eps = eps_r * sc.epsilon_0
field = np.sqrt(2 * sc.e * doping * 1e6 * bending / eps)
x_top = np.sqrt(sc.e / (16 * np.pi * eps * field))
lowering = 2 * field * x_top
omega = np.sqrt(2 * sc.e * field / (x_top * mass_ratio * sc.m_e))
tunnel_width = sc.hbar * omega / (2 * np.pi * sc.e)

# Thermal and shot noise for a one-second dwell (bandwidth 0.5 Hz).
area_cm2, richardson, bandwidth = 1e-3, 8.0, 0.5
saturation = (area_cm2 * richardson * temperature**2
              * np.exp(-gamma_v / kT))
resistance = kT / saturation
johnson = np.sqrt(4 * sc.k * temperature * bandwidth / resistance)
shot = np.sqrt(2 * sc.e * clean[-1] * 1e-12 * bandwidth)

x_v = gamma_v + 0.48
altered = {
    "X valley": clean + onset(V, x_v, a_l),
    "5/2 power": (power_onset(gamma_v, a_gamma / np.sqrt(V[-1] - gamma_v), 2.5)
                  + power_onset(l_v, a_l / np.sqrt(V[-1] - l_v), 2.5)),
    "1/V factor": clean * 1.1 / V,
    "symmetric broadening only (parabolic top)": smeared(lambda e: onset(e, gamma_v, a_gamma)
                              + onset(e, l_v, a_l), tunnel_width),
}

print(f"temperature {temperature:.0f} K, kT {1e3*kT:.2f} meV")
print(f"true thresholds Gamma {gamma_v:.3f} V, L {l_v:.3f} V")
print(f"coefficients Gamma {a_gamma:.0f}, L {a_l:.0f} pA/V^2")
print(f"window {V[0]:.2f} to {V[-1]:.2f} V, spacing {1e3*h:.0f} mV, {n} points")
print(f"noise {sigma:.3f} pA, largest current {clean[-1]:.2f} pA")
print(f"cone acceptance at 0.2 eV excess, Gamma mass: {accepted:.5f}")
print(f"raw second-difference noise {raw_sd:.0f} pA/V^2")
print(f"smoothing length {1e3*ell:.1f} mV, ell/h {ell/h:.2f}")
print(f"penalty weight (ell/h)^6 {(ell/h)**6:.3e}")
print(f"smoothed second-derivative noise {sd_u:.2f} pA/V^2")
print(f"smoothed third-derivative noise {sd_g:.1f} pA/V^3")
print(f"Gamma peak height {predicted_g.max():.0f} pA/V^3")
print(f"equal-step noise-free limit {1e3*equal_limit:.1f} mV")
print(f"noise-free step readings {ideal_steps[0]:.4f}, {ideal_steps[1]:.4f} V")
print(f"one spectrum, peaks {found[0]:.4f}, {found[1]:.4f} V")
print(f"one spectrum, steps {steps[0]:.4f}, {steps[1]:.4f} V")
print(f"one spectrum, fit {fit[0]:.4f}, {fit[1]:.4f} V")
print(f"separation: steps {1e3*np.diff(steps)[0]:.1f} mV, "
      f"fit {1e3*np.diff(fit)[0]:.1f} mV")
for label, value in (("step rms error", rms(step_error)),
                     ("fit rms error", rms(fit_error)),
                     ("Cramer-Rao bound", bound)):
    print(f"{label}: Gamma {1e3*value[0]:.2f}, L {1e3*value[1]:.2f} mV")
print(f"two found in {len(step_error)} of 200 spectra at 290 mV")
for i in (0, 6, 9, 12, 14, 16, 18, 21, 24, 29):
    print(f"separation {1e3*deltas[i]:.0f} mV: two found {100*rates[i]:.1f} %")
print(f"90 % resolvable separation {1e3*resolved:.0f} mV (10 mV scan)")
print(f"noise-free limit of the same rule {1e3*limit:.0f} mV")
print(f"separation rms error there: steps {1e3*rms(np.diff(near_step)[:, 0]):.1f}, "
      f"fit {1e3*rms(np.diff(near_fit)[:, 0]):.1f} mV")
print(f"300 K, noise {sigma/4:.4f} pA: ell {1e3*quiet[0]:.1f}, "
      f"rule limit {1e3*quiet[1]:.0f} mV")
print(f"77 K, noise {sigma:.3f} pA: ell {1e3*cold[0]:.1f}, "
      f"rule limit {1e3*cold[1]:.0f} mV")
print("threshold shifts from neglected effects, no noise (Gamma, L):")
ideal_fit = direct_fit(clean, truth)
for label, changed in altered.items():
    s = 1e3 * (sm.read_steps(sm.R2 @ changed, gamma_v, l_v) - ideal_steps)
    f = 1e3 * (direct_fit(changed, truth) - ideal_fit)
    count = len(sm.peaks(sm.R3 @ changed))
    print(f"{label}: steps {s[0]:+.1f}, {s[1]:+.1f} mV; "
          f"fit {f[0]:+.1f}, {f[1]:+.1f} mV; peaks {count}")
print(f"X threshold {x_v:.2f} V, coefficient {a_l:.0f} pA/V^2")
print(f"doping {doping:.0e} cm^-3, bending {bending:.1f} eV, eps_r {eps_r:.1f}")
print(f"barrier field {field*1e-8:.4f} MV/cm, top at {x_top*1e9:.2f} nm")
print(f"image lowering {1e3*lowering:.1f} meV")
print(f"inverted-parabola tunnelling width {1e3*tunnel_width:.1f} meV")
print(f"diode area {area_cm2:.0e} cm^2, Richardson {richardson:.0f} A/cm^2K^2")
print(f"junction resistance {resistance*1e-9:.1f} Gohm")
print(f"1 s dwell: thermal noise {johnson*1e15:.2f}, shot {shot*1e15:.2f} fA")
print("every check passed")
```

Running it gives:

```
temperature 300 K, kT 25.85 meV
true thresholds Gamma 0.900 V, L 1.190 V
coefficients Gamma 20, L 30 pA/V^2
window 0.55 to 1.35 V, spacing 5 mV, 161 points
noise 0.010 pA, largest current 4.93 pA
cone acceptance at 0.2 eV excess, Gamma mass: 0.00206
raw second-difference noise 980 pA/V^2
smoothing length 29.4 mV, ell/h 5.87
penalty weight (ell/h)^6 4.097e+04
smoothed second-derivative noise 1.13 pA/V^2
smoothed third-derivative noise 38.4 pA/V^3
Gamma peak height 307 pA/V^3
equal-step noise-free limit 118.1 mV
noise-free step readings 0.8998, 1.1890 V
one spectrum, peaks 0.9175, 1.1825 V
one spectrum, steps 0.9034, 1.1868 V
one spectrum, fit 0.8994, 1.1887 V
separation: steps 283.4 mV, fit 289.3 mV
step rms error: Gamma 4.51, L 4.75 mV
fit rms error: Gamma 1.15, L 3.95 mV
Cramer-Rao bound: Gamma 1.08, L 3.69 mV
two found in 200 of 200 spectra at 290 mV
separation 0 mV: two found 0.0 %
separation 60 mV: two found 0.0 %
separation 90 mV: two found 0.0 %
separation 120 mV: two found 0.0 %
separation 140 mV: two found 4.2 %
separation 160 mV: two found 28.0 %
separation 180 mV: two found 67.8 %
separation 210 mV: two found 97.8 %
separation 240 mV: two found 99.8 %
separation 290 mV: two found 100.0 %
90 % resolvable separation 200 mV (10 mV scan)
noise-free limit of the same rule 180 mV
separation rms error there: steps 5.9, fit 2.1 mV
300 K, noise 0.0025 pA: ell 18.9, rule limit 146 mV
77 K, noise 0.010 pA: ell 25.6, rule limit 126 mV
threshold shifts from neglected effects, no noise (Gamma, L):
X valley: steps +0.0, +2.4 mV; fit +0.1, +1.9 mV; peaks 2
5/2 power: steps +44.0, +15.8 mV; fit +40.5, +6.2 mV; peaks 2
1/V factor: steps -20.9, -2.0 mV; fit -20.2, +29.1 mV; peaks 2
symmetric broadening only (parabolic top): steps +0.1, -0.8 mV; fit -2.2, -4.8 mV; peaks 2
X threshold 1.38 V, coefficient 30 pA/V^2
doping 1e+16 cm^-3, bending 0.8 eV, eps_r 12.9
barrier field 0.0474 MV/cm, top at 2.43 nm
image lowering 23.0 meV
inverted-parabola tunnelling width 10.6 meV
diode area 1e-03 cm^2, Richardson 8 A/cm^2K^2
junction resistance 47.3 Gohm
1 s dwell: thermal noise 0.42, shot 0.89 fA
every check passed
```
